**Repartition of bond energy and the Green-Kubo lattice conductivity**

The program tests that moving bond energy between atoms changes the heat current $\mathbf J$ by $d\mathbf P/dt$, where $\mathbf P$ is the sum of bond energies times the shifts of their assigned positions. $K_E(\tau)$ is the time-averaged Green-Kubo integral. It asserts that the current formula agrees with numerical derivatives of the energy moment, for three-body bonds and for an open piece of the Morse crystal. For a ballistic harmonic ring it asserts the finite-time difference formula and a small time-averaged difference. The equal-split current of this ring is conserved, so the formula's cross term between $\mathbf P$ and that current vanishes, and the ring tests only the remaining term. For the periodic crystal it asserts the triangle bound on $\sqrt{K_E}$, a change of late-time conductivity below 5%, and limits on the growth of the variance of $\mathbf P$ with time and cell size. The output shows mean-square currents differing by factors of 3 to 4, while the conductivities differ by 0.01% or less on the same trajectories. The estimate from 4 to 8 ps, about 6.4 W/(m K), is not converged with the time window and probably lies below the model's long-time value.

## Numerical check

```python
"""Result under test: moving bond energy between atoms changes the heat current J
by dP/dt, where P has bounded variance in a solid, so the Green-Kubo lattice
conductivity is unchanged.
Symbols: phi = bond energy, w = fraction of phi given to an atom,
P = sum over bonds of phi * sum over atoms of (change of w) * position,
K_E(tau) = <|integral of J over tau|^2> / (6 V kB T^2 tau).
Crystal units: eV, nm, ps. A bond runs from a tail atom to a head atom.
Array axes: Cartesian component, bond direction, atom, replica.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm

rng = np.random.default_rng(20)
KB = const.k / const.e                                  # eV/K
MASS = 195.08 * const.atomic_mass / (const.e * 1e-6)    # eV ps^2/nm^2
TO_SI = const.e / (1e-9 * 1e-12)                        # eV/(nm ps K) to W/(m K)
DEPTH, ALPHA, R0 = 0.70, 16.0, 0.277                    # eV, 1/nm, nm (rough)
A_BOX, T_SET = 0.395, 1000.0                            # nm, K (rough)
RHO_EL = 3.5e-7                                         # ohm m, rough, hot platinum


# ---------- general current, tested on three-body bonds ----------
def triple_energy(r):
    a, b = r[1] - r[0], r[2] - r[0]
    return (a @ b - 0.3) ** 2 + 0.4 * (a @ a) * (b @ b) + 0.2 * (a @ a)


def triple_forces(r):
    force = np.zeros((3, 3))
    for j in range(3):
        for c in range(3):
            shifted = r.astype(complex)
            shifted[j, c] += 1e-20j
            force[j, c] = -triple_energy(shifted).imag / 1e-20
    return force


def general_current(pos, vel, mass, triples, weights):
    total = (0.5 * mass * (vel**2).sum(1)) @ vel
    for t, w in zip(triples, weights):
        t = list(t)
        centre = w @ pos[t]
        power = (triple_forces(pos[t]) * vel[t]).sum(1)
        total = total + triple_energy(pos[t]) * (w @ vel[t])
        total = total + power @ (pos[t] - centre)
    return total


def general_moment(pos, vel, mass, triples, weights):
    energy = 0.5 * mass * (vel**2).sum(1)
    for t, w in zip(triples, weights):
        energy[list(t)] += w * triple_energy(pos[list(t)])
    return energy @ pos


triples = [(0, 1, 2), (1, 3, 4), (2, 4, 0)]
pos, vel = rng.normal(size=(5, 3)), rng.normal(size=(5, 3))
mass = rng.uniform(1, 3, 5)
acc = np.zeros((5, 3))
for t in triples:
    acc[list(t)] += triple_forces(pos[list(t)])
acc /= mass[:, None]
eps = 1e-5
moved = [(pos + s * eps * vel + 0.5 * eps**2 * acc, vel + s * eps * acc)
         for s in (1, -1)]
splits = [rng.dirichlet(np.ones(3), size=3) for _ in range(2)]
triple_error = 0.0
triple_currents = []
for w in splits:
    numeric = (general_moment(*moved[0], mass, triples, w)
               - general_moment(*moved[1], mass, triples, w)) / (2 * eps)
    formula = general_current(pos, vel, mass, triples, w)
    triple_currents.append(formula)
    triple_error = max(triple_error, np.linalg.norm(numeric - formula)
                       / np.linalg.norm(formula))
assert triple_error < 1e-5


def moved_energy_dipole(r):
    return sum(triple_energy(r[list(t)]) * ((w2 - w1) @ r[list(t)])
               for t, w1, w2 in zip(triples, *splits))


dipole_rate = (moved_energy_dipole(moved[0][0])
               - moved_energy_dipole(moved[1][0])) / (2 * eps)
current_change = triple_currents[1] - triple_currents[0]
dipole_error = (np.linalg.norm(dipole_rate - current_change)
                / np.linalg.norm(current_change))
assert dipole_error < 1e-5

# ---------- ballistic harmonic ring with exact Gaussian correlations ----------
# Mass, bond spring, spacing and kB*T are 1; the on-site spring is 0.5.
n_ring = 6
eye = np.eye(n_ring)
stiff = 2.5 * eye - np.roll(eye, 1, 0) - np.roll(eye, -1, 0)
zero = np.zeros((n_ring, n_ring))
flow = np.block([[zero, eye], [-stiff, zero]])
covariance = np.block([[np.linalg.inv(stiff), zero], [zero, eye]])


def ring_current(w):
    form = np.zeros((2 * n_ring, 2 * n_ring))
    for i in range(n_ring):
        j = (i + 1) % n_ring
        for site, share in ((j, w[i]), (i, 1 - w[i])):
            form[j, n_ring + site] -= share
            form[i, n_ring + site] += share
    return 0.5 * (form + form.T)


w_ring = rng.uniform(0, 1, n_ring)
j_half, j_new = ring_current(np.full(n_ring, 0.5)), ring_current(w_ring)
p_form = np.zeros((2 * n_ring, 2 * n_ring))
for i in range(n_ring):
    stretch = np.zeros(2 * n_ring)
    stretch[(i + 1) % n_ring], stretch[i] = 1, -1
    p_form -= (w_ring[i] - 0.5) * 0.5 * np.outer(stretch, stretch)
p_rate = flow.T @ p_form + p_form @ flow
assert np.allclose(p_rate, j_new - j_half, atol=1e-12)

h_ring, n_times = 0.01, 20001
one_step = expm(flow * h_ring)
prop = np.empty((n_times, 2 * n_ring, 2 * n_ring))
prop[0] = np.eye(2 * n_ring)
for k in range(1, n_times):
    prop[k] = one_step @ prop[k - 1]


def ring_corr(later, earlier):
    kernel = covariance @ earlier @ covariance
    return 2 * np.einsum('tab,tab->t', prop, (later @ prop) @ kernel)


run_half = cumulative_trapezoid(ring_corr(j_half, j_half), dx=h_ring, initial=0)
run_new = cumulative_trapezoid(ring_corr(j_new, j_new), dx=h_ring, initial=0)
gap = run_new - run_half
gap_formula = 2 * ring_corr(p_form, j_half) + ring_corr(p_form, p_rate)
gap_max = np.abs(gap).max()
ring_error = np.abs(gap - gap_formula).max() / gap_max
# the trapezoid rule limits this comparison
assert ring_error < 5e-3
gap_mean = cumulative_trapezoid(gap, dx=h_ring, initial=0)[-1] / (h_ring * (n_times - 1))
assert abs(gap_mean) < 0.1 * gap_max
assert run_half[-1] > 1.8 * run_half[n_times // 2] > 0    # ballistic growth
del prop


# ---------- fcc crystal with nearest-neighbour Morse bonds ----------
class Crystal:
    prim = 0.5 * A_BOX * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    shifts = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                       [1, -1, 0], [0, 1, -1], [1, 0, -1]])

    def __init__(self, size):
        self.n = size**3
        self.volume = self.n * A_BOX**3 / 4
        index = np.arange(self.n).reshape(size, size, size)
        self.head = np.array([np.roll(index, tuple(-s), (0, 1, 2)).ravel()
                              for s in self.shifts])
        tail = np.array([np.roll(index, tuple(s), (0, 1, 2)).ravel()
                         for s in self.shifts])
        self.arrive = tail + self.n * np.arange(6)[:, None]
        self.d0 = (self.shifts @ self.prim).T[:, :, None, None]
        self.cells = np.array(np.unravel_index(np.arange(self.n), (size,) * 3)).T
        self.depth = DEPTH

    def bonds(self, u):
        d = np.take(u, self.head, axis=1)
        d -= u[:, None]
        d += self.d0
        r = np.sqrt(np.einsum('cbnr,cbnr->bnr', d, d))
        e = np.exp(-ALPHA * (r - R0))
        phi = self.depth * (e * e - 2 * e)
        push = d * (2 * ALPHA * self.depth * (e * e - e) / r)   # force on head
        return d, phi, push

    def force(self, push):
        flat = push.reshape(3, 6 * self.n, -1)
        return np.take(flat, self.arrive, axis=1).sum(1) - push.sum(1)

    def step(self, u, v, f, h):
        v = v + (0.5 * h / MASS) * f
        u = u + h * v
        state = self.bonds(u)
        f = self.force(state[2])
        return u, v + (0.5 * h / MASS) * f, f, state

    def current_and_dipole(self, v, state, weights):
        """weights: fraction given to the tail; dipole is relative to equal split."""
        d, phi, push = state
        v_head = np.take(v, self.head, axis=1)
        p_tail = np.einsum('cbnr,cnr->bnr', push, v)
        p_head = np.einsum('cbnr,cbnr->bnr', push, v_head)
        all_head = phi * v_head + d * p_tail
        all_tail = phi * v[:, None] + d * p_head
        kinetic = (0.5 * MASS * (v * v).sum(0) * v).sum(1)
        base = kinetic + all_head.sum((1, 2))
        change = (all_tail - all_head).reshape(3, 6 * self.n, -1)
        current = base[:, None] + np.matmul(weights, change)
        dipole = -np.matmul(weights - 0.5, (phi * d).reshape(3, 6 * self.n, -1))
        return current, dipole


def partitions(n_atoms):
    m = 6 * n_atoms
    return np.array([np.full(m, 0.5), rng.integers(0, 2, m), np.ones(m)], float)


# open piece of crystal: production current against derivative of sum(r_i e_i)
piece = Crystal(3)
target = piece.cells[None] + piece.shifts[:, None]
inside = ((target >= 0) & (target < 3)).all(2)
piece.depth = DEPTH * inside[:, :, None]
u = 0.01 * rng.normal(size=(3, piece.n, 1))
v = np.sqrt(KB * T_SET / MASS) * rng.normal(size=(3, piece.n, 1))
state = piece.bonds(u)
f = piece.force(state[2])
w_piece = partitions(piece.n)


def piece_moment(u, v, state):
    result = []
    for w in w_piece:
        share = w.reshape(6, piece.n)
        energy = 0.5 * MASS * (v[:, :, 0] ** 2).sum(0)
        energy = energy + (share * state[1][:, :, 0]).sum(0)
        np.add.at(energy, piece.head, (1 - share) * state[1][:, :, 0])
        result.append(energy @ (piece.cells @ piece.prim + u[:, :, 0].T))
    return np.array(result).T


ends = []
for h in (1e-4, -1e-4):
    u1, v1, _, s1 = piece.step(u, v, f, h)
    ends.append(piece_moment(u1, v1, s1))
numeric = (ends[0] - ends[1]) / 2e-4
formula = piece.current_and_dipole(v, state, w_piece)[0][:, :, 0]
piece_error = np.abs(numeric - formula).max() / np.abs(formula).max()
assert piece_error < 1e-4


def simulate(size, replicas, steps, dt, every):
    box = Crystal(size)
    weights = partitions(box.n)
    shape = (3, box.n, replicas)
    u = np.zeros(shape)
    v = np.sqrt(2 * KB * T_SET / MASS) * rng.standard_normal(shape)
    f = box.force(box.bonds(u)[2])
    keep = np.exp(-2.0 * 0.005)                 # Langevin friction 2/ps
    kick = np.sqrt((1 - keep**2) * KB * T_SET / MASS)
    for _ in range(1000):
        u, v, f, state = box.step(u, v, f, 0.005)
        v = keep * v + kick * rng.standard_normal(shape)
    v -= v.mean(1, keepdims=True)
    currents, dipoles, kinetic, virial = [], [], [], []
    energy_start = 0.5 * MASS * (v**2).sum((0, 1)) + state[1].sum((0, 1))
    for k in range(steps + 1):
        if k:
            u, v, f, state = box.step(u, v, f, dt)
        if k % every == 0:
            j, p = box.current_and_dipole(v, state, weights)
            currents.append(j)
            dipoles.append(p)
            kinetic.append(0.5 * MASS * (v * v).sum() / replicas)
            if k % (40 * every) == 0:
                virial.append((state[0] * state[2]).sum() / replicas)
    energy_end = 0.5 * MASS * (v**2).sum((0, 1)) + state[1].sum((0, 1))
    temp = 2 * np.mean(kinetic) / (3 * (box.n - 1) * KB)
    drift = np.abs(energy_end - energy_start).max() / (3 * box.n * KB * temp)
    assert drift < 0.01
    currents, dipoles = np.array(currents), np.array(dipoles)
    off_site = u - u.mean(1, keepdims=True)
    return dict(n=box.n, T=temp, drift=drift, J=currents, P=dipoles, h=dt * every,
                Q=cumulative_trapezoid(currents, dx=dt * every, axis=0, initial=0),
                pref=TO_SI / (6 * box.volume * KB * temp**2),
                pressure=(2 * np.mean(kinetic) + np.mean(virial)) / (3 * box.volume),
                rms=np.sqrt((off_site**2).sum(0).mean()))


def spread(series, lag):
    """Mean squared change over a lag, for each partition and replica."""
    return ((series[lag:] - series[:-lag]) ** 2).sum(1).mean(0)


# fine time step: integrated current difference against P from positions
fine = simulate(3, 2, 1000, 0.001, 1)
fine_errors = []
for k in (1, 2):
    moved_p = fine['P'][:, :, k] - fine['P'][0, :, k]
    moved_q = fine['Q'][:, :, k] - fine['Q'][:, :, 0]
    fine_errors.append(np.sqrt(((moved_q - moved_p) ** 2).mean() / (moved_p**2).mean()))
assert max(fine_errors) < 0.01

small = simulate(4, 12, 12000, 0.005, 2)
large = simulate(6, 8, 12000, 0.005, 2)


def late_conductivity(run, t1, t2):
    l1, l2 = round(t1 / run['h']), round(t2 / run['h'])
    values = run['pref'] * (spread(run['Q'], l2) - spread(run['Q'], l1)) / (t2 - t1)
    return values.mean(1), values.std(1, ddof=1) / np.sqrt(values.shape[1])


times = (0.05, 0.5, 2.0, 4.0, 8.0)
table = []
for tau in times:
    lag = round(tau / large['h'])
    ke = large['pref'] * spread(large['Q'], lag).mean(1) / tau
    bound = np.sqrt(large['pref'] * spread(large['P'], lag).mean(1) / tau)
    assert np.all(np.abs(np.sqrt(ke) - np.sqrt(ke[0]))[1:] <= bound[1:])
    table.append((tau, ke, bound))
kappa, kappa_err = late_conductivity(large, 4, 8)
kappa_early, early_err = late_conductivity(large, 2, 4)
kappa_small, small_err = late_conductivity(small, 4, 8)
change = 100 * (kappa / kappa[0] - 1)
assert kappa[0] > 0 and np.abs(change).max() < 5
j_square = (large['J'] ** 2).sum(1).mean((0, 2))
assert j_square[1] > 1.2 * j_square[0]
p_1ps = spread(large['P'], 100).mean(1) / large['n']
p_8ps = spread(large['P'], 800).mean(1) / large['n']
p_small = spread(small['P'], 800).mean(1) / small['n']
assert abs(p_8ps[1] / p_1ps[1] - 1) < 0.2          # P does not diffuse
assert 0.5 < p_8ps[1] / p_small[1] < 2             # variance scales with volume
assert large['rms'] < 0.1 * A_BOX / np.sqrt(2)     # atoms stay near sites

# ---------- size of effects left out ----------
kappa_el = np.pi**2 / 3 * (const.k / const.e) ** 2 * large['T'] / RHO_EL
probe = Crystal(4)
u = np.zeros((3, probe.n, 1))
u[0, 0, 0] = 1e-5
omega2 = -probe.force(probe.bonds(u)[2])[0, 0, 0] / (1e-5 * MASS)
hbar = const.hbar / const.e * 1e12
quantum = 100 * hbar**2 * omega2 / (12 * (KB * large['T']) ** 2)


def morse(r):
    e = np.exp(-ALPHA * (r - R0))
    return DEPTH * (e * e - 2 * e)


def cell_energy(vol):
    return 6 * morse((4 * vol) ** (1 / 3) / np.sqrt(2))


vol = A_BOX**3 / 4
dv = 1e-3 * vol
bulk = vol * (cell_energy(vol + dv) - 2 * cell_energy(vol) + cell_energy(vol - dv)) / dv**2
gpa = const.e * 1e27 / 1e9
second = morse(A_BOX) / morse(A_BOX / np.sqrt(2))

print(f"three-body current: relative error {triple_error:.1e}")
print(f"three-body dP/dt: relative error {dipole_error:.1e}")
print(f"open crystal current: relative error {piece_error:.1e}")
print(f"ring: running integral at time 200 = {run_half[-1]:.3f} (reduced)")
print(f"ring: largest partition difference = {gap_max:.4f} (reduced)")
print(f"ring: time-averaged difference = {gap_mean:.6f} (reduced)")
print(f"ring: finite-time identity, relative error {ring_error:.1e}")
print(f"fine-step P check, random and directed: {fine_errors[0]:.1e}, {fine_errors[1]:.1e}")
print(f"Morse depth {DEPTH:.2f} eV, alpha {ALPHA:.1f} 1/nm, r0 {R0:.3f} nm")
print(f"lattice constant {A_BOX:.3f} nm, atomic mass {MASS*const.e*1e-6/const.atomic_mass:.2f} u")
print(f"set temperature {T_SET:.0f} K; time step 5 fs; current sampled every 10 fs")
print("Langevin preparation 5 ps, then 60 ps per replica at constant energy")
for name, run in (("small", small), ("large", large)):
    print(f"{name} cell: {run['n']} atoms, {run['J'].shape[-1]} replicas, T = {run['T']:.1f} K")
    print(f"{name} cell: energy drift / (3 N kB T) = {run['drift']:.1e}")
print(f"rms displacement from site = {large['rms']:.4f} nm")
print("partitions in order: equal, random end, directed tail")
print("<J^2> relative to equal split: " + ", ".join(f"{x/j_square[0]:.3f}" for x in j_square))
for tau, ke, bound in table:
    print(f"K_E({tau:.2f} ps) = " + ", ".join(f"{x:.3f}" for x in ke) + " W/(m K)")
    print(f"  bound on sqrt(K_E) change: {bound[1]:.4f}, {bound[2]:.4f} (W/(m K))^0.5")
for label, values in (("1 ps", p_1ps), ("8 ps", p_8ps), ("8 ps, small cell", p_small)):
    print(f"<|change of P|^2>/N, {label}: {values[1]:.3e}, {values[2]:.3e} eV^2 nm^2")
print("kappa, 4-8 ps: " + ", ".join(f"{x:.3f}" for x in kappa) + " W/(m K)")
print("statistical errors: " + ", ".join(f"{x:.3f}" for x in kappa_err) + " W/(m K)")
print(f"kappa change, random and directed: {change[1]:.3f} %, {change[2]:.3f} %")
print(f"kappa, equal split, 2-4 ps: {kappa_early[0]:.3f} +/- {early_err[0]:.3f} W/(m K)")
print(f"window shift (4-8 minus 2-4 ps): {kappa[0]-kappa_early[0]:.3f} W/(m K)")
print(f"kappa, small cell: {kappa_small[0]:.3f} +/- {small_err[0]:.3f} W/(m K)")
print(f"cell shift (large minus small): {kappa[0]-kappa_small[0]:.3f} W/(m K)")
print(f"rough resistivity {RHO_EL:.1e} ohm m; electronic kappa {kappa_el:.1f} W/(m K)")
print(f"quantum reduction of heat capacity, leading order: {quantum:.3f} %")
print(f"residual pressure {large['pressure']*gpa:.2f} GPa; static bulk modulus {bulk*gpa:.1f} GPa")
print(f"linear strain to relieve pressure: {100*large['pressure']/(3*bulk):.3f} %")
print(f"omitted second-neighbour / first-neighbour bond energy: {second:.3f}")
print("every check passed")
```

It prints:

```
three-body current: relative error 2.8e-08
three-body dP/dt: relative error 5.6e-09
open crystal current: relative error 1.3e-05
ring: running integral at time 200 = 285.714 (reduced)
ring: largest partition difference = 0.1937 (reduced)
ring: time-averaged difference = 0.000687 (reduced)
ring: finite-time identity, relative error 9.2e-05
fine-step P check, random and directed: 2.4e-04, 4.0e-04
Morse depth 0.70 eV, alpha 16.0 1/nm, r0 0.277 nm
lattice constant 0.395 nm, atomic mass 195.08 u
set temperature 1000 K; time step 5 fs; current sampled every 10 fs
Langevin preparation 5 ps, then 60 ps per replica at constant energy
small cell: 64 atoms, 12 replicas, T = 1002.6 K
small cell: energy drift / (3 N kB T) = 7.5e-04
large cell: 216 atoms, 8 replicas, T = 1012.0 K
large cell: energy drift / (3 N kB T) = 3.3e-04
rms displacement from site = 0.0171 nm
partitions in order: equal, random end, directed tail
<J^2> relative to equal split: 1.000, 4.194, 3.133
K_E(0.05 ps) = 0.098, 0.315, 0.197 W/(m K)
  bound on sqrt(K_E) change: 0.4737, 0.3234 (W/(m K))^0.5
K_E(0.50 ps) = 0.587, 0.620, 0.596 W/(m K)
  bound on sqrt(K_E) change: 0.1821, 0.0960 (W/(m K))^0.5
K_E(2.00 ps) = 1.714, 1.721, 1.717 W/(m K)
  bound on sqrt(K_E) change: 0.0855, 0.0475 (W/(m K))^0.5
K_E(4.00 ps) = 2.912, 2.915, 2.914 W/(m K)
  bound on sqrt(K_E) change: 0.0655, 0.0346 (W/(m K))^0.5
K_E(8.00 ps) = 4.665, 4.667, 4.666 W/(m K)
  bound on sqrt(K_E) change: 0.0441, 0.0244 (W/(m K))^0.5
<|change of P|^2>/N, 1 ps: 7.115e-04, 2.241e-04 eV^2 nm^2
<|change of P|^2>/N, 8 ps: 7.917e-04, 2.428e-04 eV^2 nm^2
<|change of P|^2>/N, 8 ps, small cell: 7.007e-04, 2.519e-04 eV^2 nm^2
kappa, 4-8 ps: 6.418, 6.418, 6.419 W/(m K)
statistical errors: 1.127, 1.128, 1.127 W/(m K)
kappa change, random and directed: -0.001 %, 0.010 %
kappa, equal split, 2-4 ps: 4.109 +/- 0.573 W/(m K)
window shift (4-8 minus 2-4 ps): 2.309 W/(m K)
kappa, small cell: 5.787 +/- 0.608 W/(m K)
cell shift (large minus small): 0.632 W/(m K)
rough resistivity 3.5e-07 ohm m; electronic kappa 70.6 W/(m K)
quantum reduction of heat capacity, leading order: 0.306 %
residual pressure 0.33 GPa; static bulk modulus 170.2 GPa
linear strain to relieve pressure: 0.065 %
omitted second-neighbour / first-neighbour bond energy: 0.280
every check passed
```
